# Breakdown voltage over gate-drain spacing is not a critical field

A lateral transistor with a gate-drain spacing of 10 µm breaks down at about 40 V, and the next version must hold 80 V. Dividing voltage by spacing gives 0.04 MV/cm. If that quotient were the critical field of the material, the remedy would be to double the spacing. In the drift region worked out below, doubling the spacing adds no breakdown voltage, while lowering the doping at the original spacing more than doubles it. The choice depends on what the quotient measures: it is the mean of the lateral field, and the field that drives breakdown may be many times larger.

## The counter-example: a partly depleted drift region

Let \(x\) run from the gate edge, \(x=0\), to the drain contact, \(x=L\). The gate is a heavily doped p-type region, the drift region is n-type with uniform donor density \(N\), and both electrodes extend deep into the semiconductor. Far from the top and bottom of this structure the field is lateral and depends on \(x\) alone. The breakdown voltages below are those of this flat part. If the gate ends inside the n-type material, the field crowds at its lower edge, and breakdown can begin there at a much lower voltage.

The potential \(\phi\) rises from 0 at the gate edge to \(V\) at the drain. Here \(V\) is the total drop between drain and gate, including the built-in potential; it is not the drain-source voltage. The small part of this drop that falls inside the heavily doped gate is neglected. The electric field points from drain to gate, and \(E=d\phi/dx\ge 0\) denotes its magnitude.

**Field profile.** Where the electrons have been removed, the charge density is \(+qN\). Poisson's equation, with permittivity \(\varepsilon\), gives

\[
\frac{d^2\phi}{dx^2}=-\frac{qN}{\varepsilon}
\quad\Longrightarrow\quad
\frac{dE}{dx}=-g,\qquad g=\frac{qN}{\varepsilon}.
\]

With \(E_p\) the field at the gate edge,

\[
E(x)=E_p-gx .
\]

This reaches zero at \(W=E_p/g\). If \(W\le L\), the material between \(W\) and \(L\) is neutral and, at negligible current, has no field. The voltage is then the area of a triangle:

\[
V=\int_0^W (E_p-gx)\,dx
=E_pW-\frac{gW^2}{2}
=\frac{E_p^2}{g}-\frac{E_p^2}{2g}
=\frac{E_p^2}{2g}=\frac{E_pW}{2}.
\]

Dividing the peak by the average gives

\[
\frac{E_p}{V/L}=\frac{E_pL}{E_pW/2}=\frac{2L}{W}.
\]

To obtain any chosen ratio \(R\ge 2\), take \(L=RW/2\). There is no upper limit to the ratio within this model, because neutral material can be added without changing the depleted part.

**Breakdown condition.** The value of \(E_p\) at breakdown follows from impact ionization. Let \(J_n\) and \(J_p\) be the magnitudes of the electron and hole current densities. Electrons move towards the drain and holes towards the gate, so both carry current in the same direction, and in steady state \(J=J_n+J_p\) is independent of \(x\). If each carrier creates \(\alpha(E)\) pairs per unit length, the same rate for both kinds, then

\[
\frac{dJ_n}{dx}=\alpha J_n+\alpha J_p=\alpha J .
\]

Suppose an electron current \(J_0\) enters at the gate edge and no holes enter from the drain side. Then \(J_n=J_0\) at the start of the high-field region and \(J_n=J\) at its end. Integration gives

\[
J-J_0=J\int\alpha\,dx
\quad\Longrightarrow\quad
J=\frac{J_0}{1-\int\alpha\,dx}.
\]

The current diverges when

\[
\int\alpha(E(x))\,dx=1 .
\]

This is the breakdown criterion used here. It involves the whole profile, not the peak alone.

For the rate take \(\alpha(E)=a\,e^{-b/E}\). Since \(dx=-dE/g\), the criterion becomes an integral over field. Integrating by parts,

\[
\int_0^{E}e^{-b/F}\,dF
=E e^{-b/E}-b\int_0^{E}\frac{e^{-b/F}}{F}\,dF .
\]

The substitution \(t=b/F\), for which \(dF/F=-dt/t\), turns the last integral into

\[
\int_{b/E}^{\infty}\frac{e^{-t}}{t}\,dt=E_1(b/E),
\]

the exponential integral. With

\[
A(E)=a\left[E e^{-b/E}-b\,E_1(b/E)\right],
\]

breakdown for \(W\le L\) occurs when \(A(E_p)=g\). The spacing does not appear in this equation. At fixed doping, \(E_p\), \(W\) and \(V\) are therefore independent of \(L\), and the quotient \(V/L\) falls as \(1/L\).

## Numbers for an InP drift region

InP is used in radio-frequency devices. It is not a wide-gap material, but the averaging argument does not contain the gap; another material changes the permittivity and the ionization rates. Where the electron and hole rates differ strongly, the single rate used here is a poorer approximation. The inputs adopted here, roughly typical of InP at 300 K, are a relative permittivity of 12.5, an electron ionization rate with \(a_n=3.0\times10^6\) cm⁻¹ and \(b_n=2.6\) MV/cm, and a hole rate with \(a_p=1.6\times10^6\) cm⁻¹ and \(b_p=2.1\) MV/cm. The single rate is their geometric mean, which has

\[
a=\sqrt{a_na_p}=2.19\times10^6\ \text{cm}^{-1},\qquad
b=\frac{b_n+b_p}{2}=2.35\ \text{MV/cm}.
\]

For \(N=3\times10^{16}\) cm⁻³ the field falls by \(g=0.434\) MV/cm in each micrometre. Solving \(A(E_p)=g\) by numerical root finding gives \(E_p=0.593\) MV/cm. Then

\[
W=\frac{0.593}{0.434}\ \text{µm}=1.37\ \text{µm}.
\]

Since 1 MV/cm is 100 V/µm,

\[
V=\tfrac12\,(59.3\ \text{V/µm})(1.366\ \text{µm})\approx 40.5\ \text{V}.
\]

With \(L=10\) µm the average is 4.05 V/µm, or 0.0405 MV/cm. The peak is nearly 15 times larger. Ninety per cent of the ionization integral comes from the first 0.41 µm, found by solving \(A(E_p)-A(E)=0.9g\) for \(E\) and converting the field to a position. Of the remaining 9.6 µm, 8.6 µm is neutral: it adds length to the average but no voltage.

**Short spacings.** If \(L<W\), the depletion region reaches the drain contact and the profile is a trapezium. The voltage becomes

\[
V=\int_0^L(E_p-gx)\,dx
=E_pL-\frac{gL^2}{2}
=E_pL\left(1-\frac{L}{2W}\right),
\]

where \(W=E_p/g\) is now the distance at which the field would have vanished. Hence

\[
\frac{E_p}{V/L}=\frac{1}{1-L/(2W)} .
\]

At \(L=W\) both formulas give 2. As \(L/W\to0\) the ratio tends to 1, because the field hardly changes across the gap. The breakdown condition for the trapezium is \(A(E_p)-A(E_p-gL)=g\). Its solutions, at fixed doping, are:

| \(L\) (µm) | \(V\) (V) | \(V/L\) (MV/cm) | \(E_p\) (MV/cm) | ratio |
|---:|---:|---:|---:|---:|
| 0.5 | 24.5 | 0.490 | 0.598 | 1.22 |
| 1 | 37.6 | 0.376 | 0.593 | 1.58 |
| 2 | 40.5 | 0.202 | 0.593 | 2.93 |
| 5 | 40.5 | 0.081 | 0.593 | 7.32 |
| 10 | 40.5 | 0.040 | 0.593 | 14.6 |
| 20 | 40.5 | 0.020 | 0.593 | 29.3 |

From 0.5 to 20 µm the quotient changes by a factor of 24, while the peak changes by less than one per cent. At 1 µm the contact already cuts off the tail of the triangle, yet the peak is the same to three digits. The missing tail has fields below \(0.593-0.434=0.159\) MV/cm. There \(\alpha\) is below 1 cm⁻¹, so the missing 0.37 µm would have contributed less than \(10^{-4}\) to an integral that must equal 1. The tail matters for voltage but hardly for ionization.

The slope of voltage against spacing does not give the critical field either. Between 0.5 and 1 µm it is about 26 V/µm, or 0.26 MV/cm, less than half the peak field. Once \(L>W\) it is zero.

**Lower doping at the same spacing.** Keep \(L=10\) µm and reduce \(N\) to \(1\times10^{16}\) cm⁻³. The same calculation gives \(V=84.6\) V, an average of 0.085 MV/cm and a peak of 0.495 MV/cm. The average has doubled although the peak has fallen. Because \(A\) increases with field, a smaller \(g\) in \(A(E_p)=g\) requires a smaller \(E_p\): the field declines more slowly, and carriers have a longer path on which to ionize. The voltage \(E_p^2/(2g)\) nevertheless rises, since the threefold reduction of \(g\) outweighs the factor \((0.495/0.593)^2\approx0.70\) from the peak.

Within the model, this settles the choice between the two remedies. It does not guarantee 80 V: if \(b\) is 10% smaller, the lower doping gives only about 71 V, and field crowding at an edge of the gate can reduce the voltage much further. At the higher doping, a spacing of 20 µm still gives 40.5 V. Lower doping gives more voltage, at the price of a more resistive drift region if the mobility is unchanged.

## The correct statement for equal ionization rates

Two different fields are compared with the average. One is the peak \(E_p\) in the actual profile. The other is the breakdown field \(E_u\) of a uniform profile with the same length. For uniform field the criterion is \(L\alpha(E_u)=1\), so

\[
aL\,e^{-b/E_u}=1
\quad\Longrightarrow\quad
E_u(L)=\frac{b}{\ln(aL)},\qquad aL>1 .
\]

Even for uniform fields, breakdown does not define one length-independent number: \(E_u\) falls slowly as the path grows.

**Statement.** Let \(E(x)\ge0\) be a continuous field on \(0\le x\le L\), with breakdown defined by \(\int_0^L\alpha(E)\,dx=1\) and \(\alpha=a e^{-b/E}\), taking \(\alpha(0)=0\). If \(E(x)\le b/2\) throughout, then at breakdown

\[
\frac{V}{L}\le E_u(L)\le E_p ,
\]

and \(V/L=E_u\) requires a uniform field.

**Proof that the average does not exceed the peak.** From the definition of potential,

\[
V=\int_0^L E\,dx\le \int_0^L E_p\,dx=E_pL .
\]

This needs no ionization model. Equality requires \(\int_0^L(E_p-E)\,dx=0\); the integrand is continuous and nowhere negative, so \(E=E_p\) everywhere. In a two-dimensional device the same reasoning applies along a straight path from gate to drain, because the component of the field along the path cannot exceed its magnitude.

**Proof of the upper inequality.** Since \(\alpha\) increases with field,

\[
1=\int_0^L\alpha(E)\,dx\le L\alpha(E_p).
\]

But \(1=L\alpha(E_u)\). Hence \(\alpha(E_u)\le\alpha(E_p)\), and so \(E_u\le E_p\).

**Proof of the lower inequality.** Differentiate the rate twice:

\[
\alpha'(E)=\frac{ab}{E^2}e^{-b/E},
\]

\[
\alpha''(E)=ab\left(-\frac{2}{E^3}+\frac{b}{E^4}\right)e^{-b/E}
=\frac{ab}{E^4}(b-2E)e^{-b/E}.
\]

For \(0<E<b/2\) the second derivative is positive. The curve \(\alpha(E)\) therefore lies on or above each of its tangents in this range. Write \(m=V/L\) and use the tangent at \(m\):

\[
\alpha(E(x))\ge \alpha(m)+\alpha'(m)\,[E(x)-m].
\]

Integrate from 0 to \(L\). The last term vanishes because \(\int_0^L E\,dx=V=mL\). Therefore

\[
1=\int_0^L\alpha(E)\,dx\ge L\alpha(m).
\]

Comparison with \(L\alpha(E_u)=1\) gives \(\alpha(m)\le\alpha(E_u)\), so \(m\le E_u\). The convexity is strict, so equality requires \(E(x)=m\) throughout. This completes the proof. The comparisons with \(E_u\) rest on equal rates for electrons and holes; they are not proved here for unequal rates.

Physically, the ionization rate rises so steeply that a strong region adds more pairs than an equally long weak region takes away. At a given mean field, nonuniformity then brings breakdown closer.

For the 10 µm InP example, \(aL=2191\) and \(E_u=2.35/\ln 2191=0.306\) MV/cm. The three fields are thus 0.040, 0.306 and 0.593 MV/cm. Calling any of them "the critical field" without naming the profile and length leaves the number undefined.

**Where the lower inequality can fail.** Above \(b/2\) the rate is no longer convex. Take \(L=3/a=13.7\) nm, with field \(m/2\) on one half and \(3m/2\) on the other. Solving the breakdown criterion numerically for \(m\) gives an average 1.13 times \(E_u\). The jump can be smoothed over a very short distance with little effect on this result. The average is still below the peak. This is a mathematical limit on the theorem, not a device prediction, since a local ionization rate is doubtful over so short a path.

## A nonuniform field without dopants

Removing the space charge does not by itself make a lateral field uniform. Consider two thin, coplanar electrodes filling \(x<0\) and \(x>L\) on the surface \(y=0\), held at 0 and \(V\), with no charge in the gap or in the media above and below. For \(y\ge0\) and \(z=x+iy\), the potential is

\[
\phi=V\,\mathrm{Re}\left[\frac12+\frac1\pi\arcsin\left(\frac{2z}{L}-1\right)\right].
\]

It is harmonic because it is the real part of an analytic function. On the electrodes the real part of the arcsine is \(-\pi/2\) or \(+\pi/2\), which gives the required potentials. In the gap the arcsine is real. Its imaginary part is constant there, so by the Cauchy-Riemann equations \(\partial\phi/\partial y=0\). The mirror image therefore solves the problem below the surface, even if the two media have different permittivities.

Differentiating along the gap,

\[
E(x)=\frac{V}{\pi}\,\frac{2/L}{\sqrt{1-(2x/L-1)^2}} .
\]

The expression under the root is \(4x(L-x)/L^2\), so

\[
E(x)=\frac{V}{\pi\sqrt{x(L-x)}} .
\]

The mean is still \(V/L\), since \(\phi\) rises by \(V\) across the gap. At the centre the field is \(2/\pi\) of the mean. At 10 nm from an edge of a 10 µm gap it is 10 times the mean, and at an ideally sharp edge it diverges. A real edge has a finite radius, so its peak depends on a length that \(V/L\) does not contain.

## Comparison with real devices

The doping and the 10 µm spacing were chosen to make the contrast plain. That spacing is long for a radio-frequency transistor; at 1 to 2 µm the model's ratio is 1.6 to 2.9. Spacings near 10 µm occur in lateral wide-gap power devices, but where such a device has a sheet of carriers, or a doped layer thin compared with \(W\), the value of \(W\) found here does not carry over, and the design rule can reverse. A 0.2 µm layer with \(N=3\times10^{16}\) cm⁻³ between the same deep electrodes, with undoped InP above and below, depletes over the whole spacing. With the same ionization rate, breakdown along its centre line then comes at about 290 V for 10 µm and 520 V for 20 µm, so there the spacing does add voltage.

The assumption most clearly broken in practice is the one-dimensional field. Planar gates, thin channels, field plates and trapped charge all reshape the profile. The coplanar result shows that edge crowding can be large, but it does not supply a corrected breakdown voltage; that requires the device's own geometry and charge.

Other approximations and input uncertainties in the 40.5 V example can be gauged separately:

- With separate electron and hole rates, \(dJ_n/dx=\alpha_nJ_n+\alpha_p(J-J_n)\). Numerical integration, with no carriers injected at either end, gives 41.0 V.
- Changing \(b\) by −10% or +10% gives 34.0 or 47.4 V. This indicates the sensitivity to the rough ionization data.
- Subtracting a built-in potential of roughly 1.3 V leaves 39.2 V at the terminals.
- For an ionization threshold of about 2.0 eV, roughly 1.5 times the gap, an electron starting at the gate edge must travel 34 nm to gain it. This is about 8% of the 0.41 µm ionizing region, so the local rate is an approximation. If both carriers must gain this energy afresh after each ionization, the 41.0 V above rises to between about 42 and 45 V, depending on how the rates are corrected for this distance.

None of these changes turns the average into a local field. If almost all the depletion lies in a drift region of uniform, known doping, the field is one-dimensional and \(L>W\), the peak follows from \(E_p=\sqrt{2qNV/\varepsilon}\), where \(V\) is the total drop, including the built-in potential. Otherwise the field profile must be found before a critical value can be assigned. The voltage dropped between the gate edge and the drain contact, divided by the spacing, still gives a lower bound on the peak field along the gap. Any voltage dropped inside the gate must be left out of that quotient.
